# How Acceptor Charge Narrows the Subband Spacing of a Symmetric Fin: a program that tests the result

```python
# Result under test: uniform ionised acceptors of density N in a symmetric
# hard-wall fin of width W lower the spacing of the two lowest subbands of one
# valley ladder by 3 q^2 N W^2 / (16 pi^2 eps), to first order in N.
# The fin is taken as infinitely tall: quantisation along its height, which can
# put other subbands between these two, is left out.
# Symbols: x = distance from fin centre, m = confinement mass / electron mass,
# eps = fin permittivity. Internal units: eV, nm, nm^-3.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

KIN = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m_e), eV nm^2
COUL = sc.e / sc.epsilon_0 * 1e9                   # q^2/eps0, eV nm
CM3 = 1e-21                                        # cm^-3 to nm^-3
CM2 = 1e-14                                        # cm^-2 to nm^-2

# Rough typical values for a doped narrow silicon fin
W, N = 10.0, 1e18 * CM3
M_L, M_T = 0.92, 0.19
EPS, EPS_OX = 11.7, 3.9
BARRIER, M_OX = 3.1, 0.5
T = 300.0
KT = sc.k * T / sc.e


def box_energy(n, width, mass):
    return KIN * (n * np.pi / width)**2 / mass


def reduction_formula(density, width):
    return 3 * COUL * density * width**2 / (16 * np.pi**2 * EPS)


def wave(n, x, width):
    return np.sqrt(2 / width) * np.sin(n * np.pi * (x / width + 0.5))


def levels(width, mass, density, points=2000):
    """Two lowest hard-wall levels by finite differences."""
    h = width / (points + 1)
    x = -width / 2 + h * np.arange(1, points + 1)
    t = KIN / (mass * h**2)
    diagonal = 2 * t - COUL * density * x**2 / (2 * EPS)
    return eigh_tridiagonal(diagonal, -t * np.ones(points - 1),
                            eigvals_only=True, select='i', select_range=(0, 1))


def spacing(width, mass, density):
    low, high = levels(width, mass, density)
    return high - low


def barrier_levels(width, mass, density, h=0.01, oxide=2.0):
    """Two lowest levels with finite oxide barriers and a mass step."""
    cells = int(round((width + 2 * oxide) / h))
    x = (np.arange(cells) + 0.5) * h - width / 2 - oxide
    inside = np.abs(x) < width / 2
    masses = np.where(inside, mass, M_OX)
    edge = -COUL * density * (width / 2)**2 / (2 * EPS)
    potential = np.where(inside, -COUL * density * x**2 / (2 * EPS),
                         edge + BARRIER)
    face = 2 / (masses[1:] + masses[:-1])
    left = np.concatenate(([1 / M_OX], face))
    right = np.concatenate((face, [1 / M_OX]))
    return eigh_tridiagonal(KIN / h**2 * (left + right) + potential,
                            -KIN / h**2 * face, eigvals_only=True,
                            select='i', select_range=(0, 1))


# Electron energy from Coulomb sheets, without using the parabolic solution
cells = 800
step = W / cells
grid = (np.arange(cells) + 0.5) * step - W / 2
distance = np.abs(grid[:, None] - grid[None, :])


def sheet_energy(density_profile):
    return -COUL / (2 * EPS) * distance @ density_profile * step


def sheet_reduction(density_profile):
    difference = wave(2, grid, W)**2 - wave(1, grid, W)**2
    return -np.sum(difference * sheet_energy(density_profile)) * step


uniform = np.full(cells, N)
energy = sheet_energy(uniform)
parabola = -COUL * N * grid**2 / (2 * EPS)
offset = energy - parabola
assert np.ptp(offset) < 1e-6 * np.ptp(parabola)
first = reduction_formula(N, W)
sheet_value = sheet_reduction(uniform)
assert np.isclose(sheet_value, first, rtol=1e-4)

# Moments and matrix elements by quadrature
moments = {}
for n in (1, 2, 3):
    moments[n] = quad(lambda x: x**2 * wave(n, x, W)**2, -W/2, W/2)[0]
    assert np.isclose(moments[n], W**2 * (1/12 - 1/(2*np.pi**2*n**2)), rtol=1e-8)
for n, j in ((1, 3), (2, 4), (1, 5), (1, 2), (2, 3)):
    element = quad(lambda x: x**2 * wave(n, x, W) * wave(j, x, W), -W/2, W/2)[0]
    expected = 8*W**2*n*j / (np.pi**2*(n*n-j*j)**2) if (n-j) % 2 == 0 else 0.0
    assert np.isclose(element, expected, rtol=1e-7, atol=1e-8)

# Slope in doping from diagonalization, for several widths and two masses
small = 1e16 * CM3
widths = np.array([5.0, 8.0, 12.0])
slopes = {}
for mass in (M_L, M_T):
    slopes[mass] = np.array([(spacing(w, mass, -small) - spacing(w, mass, small))
                             / (2 * small) for w in widths])
    assert np.allclose(slopes[mass], reduction_formula(1.0, widths), rtol=2e-4)
exponent = np.polyfit(np.log(widths), np.log(slopes[M_L]), 1)[0]
assert abs(exponent - 2) < 1e-3

# Second-order level shifts: even part of diagonalized levels against the sum


def second_order(n, density):
    strength = COUL * density * W**2 / (2 * EPS)
    j = np.arange(n + 2, 80, 2, dtype=float)
    total = np.sum(n**2 * j**2 / (j**2 - n**2)**5)
    return -64 * strength**2 * total / (np.pi**4 * box_energy(1, W, M_L))


probe = 2e17 * CM3
even = (levels(W, M_L, probe) + levels(W, M_L, -probe)
        - 2 * levels(W, M_L, 0.0)) / 2
assert np.allclose(even, [second_order(1, probe), second_order(2, probe)], rtol=1e-2)
second = [second_order(1, N), second_order(2, N)]
assert abs(second[1] - second[0]) < 0.15 * abs(second[0])

# Worked example
bare = box_energy(2, W, M_L) - box_energy(1, W, M_L)
assert np.isclose(bare, spacing(W, M_L, 0.0), rtol=1e-5)
full = spacing(W, M_L, N)
assert abs((bare - full) / first - 1) < 0.05
shift = [-COUL * N * moments[n] / (2 * EPS) for n in (1, 2)]
assert shift[1] < shift[0] < 0
zero_width = (16 * np.pi**4 * KIN * EPS / (M_L * COUL * N))**0.25
assert np.isclose(box_energy(2, zero_width, M_L) - box_energy(1, zero_width, M_L),
                  reduction_formula(N, zero_width), rtol=1e-10)

# Which ladders hold the two lowest subbands of an infinitely tall fin
heavy = levels(W, M_L, N)
light = levels(W, M_T, N)
assert heavy[1] < light[0]
m_110 = 2 * M_L * M_T / (M_L + M_T)
four, two = levels(W, m_110, N), levels(W, M_T, N)
assert four[0] < two[0] < four[1]
bare_110 = levels(W, M_T, 0.0)[0] - levels(W, m_110, 0.0)[0]
change_110 = two[0] - four[0] - bare_110
assert abs(change_110) < 0.05 * first

# Finite oxide barrier, checked against the matching condition
for mass in (M_L, M_T):
    def mismatch(k):
        kappa = np.sqrt(M_OX * (BARRIER - KIN * k**2 / mass) / KIN)
        return k / mass * np.tan(k * W / 2) - kappa / M_OX
    root = brentq(mismatch, 1e-6, np.pi / W * (1 - 1e-9))
    assert np.isclose(barrier_levels(W, mass, 0.0)[0], KIN*root**2/mass, rtol=2e-3)
soft_bare = np.diff(barrier_levels(W, M_L, 0.0))[0]
soft_heavy = barrier_levels(W, M_L, N)
soft_light = barrier_levels(W, M_T, N)
soft_reduction = soft_bare - np.diff(soft_heavy)[0]
soft_margin = soft_light[0] - soft_heavy[1]
assert soft_margin > 0

# Image energy: first image in each wall, thick oxide
image_scale = COUL / (16*np.pi*EPS) * (EPS - EPS_OX) / (EPS + EPS_OX)
image = [quad(lambda x: wave(n, x, W)**2 * image_scale
              * (1/(W/2 + x) + 1/(W/2 - x)), -W/2, W/2)[0] for n in (1, 2)]
image_change = image[1] - image[0]

# Mobile electrons, thermally spread over both ladders of the undoped fin
sheet = 1e11 * CM2
profile, weight_sum = np.zeros(cells), 0.0
for degeneracy, m_conf, m_dos in ((2, M_L, M_T), (4, M_T, np.sqrt(M_L*M_T))):
    for n in range(1, 25):
        weight = degeneracy * m_dos * np.exp(-box_energy(n, W, m_conf) / KT)
        profile += weight * wave(n, grid, W)**2
        weight_sum += weight
profile *= sheet / weight_sum
assert np.isclose(np.sum(profile) * step, sheet, rtol=1e-8)
mobile = sheet_reduction(profile)

# Some other neglected effects
alpha = 0.5
nonparabolic = -alpha * (box_energy(2, W, M_L)**2 - box_energy(1, W, M_L)**2)
width_error = 0.3
width_change = spacing(W - width_error, M_L, N) - full
height, gate = 30.0, 20.0
acceptors = N * W * height * gate
random_spread = first / np.sqrt(acceptors)
mobility = 300.0
lifetime = M_T * sc.m_e * mobility * 1e-4 / sc.e
broadening = sc.hbar / lifetime / sc.e
wall_field = COUL * N * W / (2 * EPS) * 10         # V/nm to MV/cm
n_i = 1e10 * CM3
depletion = np.sqrt(4 * EPS * KT * np.log(N / n_i) / (COUL * N))
assert depletion > W / 2

meV = 1e3
print(f"fin width: {W:.1f} nm; acceptor density: {N/CM3:.1e} cm^-3")
print(f"masses: longitudinal {M_L}, transverse {M_T} (electron masses)")
print(f"relative permittivity: fin {EPS}, oxide {EPS_OX}")
print(f"oxide barrier: {BARRIER} eV; oxide mass: {M_OX} electron masses")
print(f"temperature: {T:.0f} K; thermal energy: {KT*meV:.2f} meV")
print(f"centre-to-wall energy drop: {COUL*N*W**2/(8*EPS)*meV:.2f} meV")
for n in (1, 2):
    print(f"level {n}: undoped energy {box_energy(n, W, M_L)*meV:.3f} meV, "
          f"mean x^2 {moments[n]:.3f} nm^2")
    print(f"level {n}: first-order shift {shift[n-1]*meV:.3f} meV, "
          f"second-order {second[n-1]*meV:.4f} meV")
print(f"undoped spacing: {bare*meV:.3f} meV")
print(f"first-order reduction, formula: {first*meV:.3f} meV")
print(f"first-order reduction, Coulomb sheets: {sheet_value*meV:.3f} meV")
print(f"relative first-order reduction: {100*first/bare:.1f} %")
print(f"first-order spacing: {(bare-first)*meV:.3f} meV")
print(f"diagonalized spacing: {full*meV:.3f} meV")
print(f"diagonalized reduction: {(bare-full)*meV:.3f} meV")
print(f"second-order change of spacing: {(second[1]-second[0])*meV:.4f} meV")
print(f"width exponent from diagonalized slopes: {exponent:.4f}")
print(f"width where first-order spacing vanishes: {zero_width:.2f} nm")
for density in (1e17, 3e17, 1e18, 3e18):
    exact_red = bare - spacing(W, M_L, density * CM3)
    print(f"N = {density:.0e} cm^-3, W = {W:.0f} nm: reduction first-order "
          f"{reduction_formula(density*CM3, W)*meV:.3f}, "
          f"diagonalized {exact_red*meV:.3f} meV")
for width in (6.0, 8.0, 12.0, 20.0):
    exact = spacing(width, M_L, N)
    approx = (box_energy(2, width, M_L) - box_energy(1, width, M_L)
              - reduction_formula(N, width))
    assert exact > 0 and (width < zero_width or approx < 0)
    print(f"W = {width:.0f} nm, N = {N/CM3:.0e} cm^-3: spacing first-order "
          f"{approx*meV:.3f}, diagonalized {exact*meV:.3f} meV")
print(f"(100) walls, doped: light level 1 above heavy level 2 by "
      f"{(light[0]-heavy[1])*meV:.2f} meV")
print(f"(110) walls: confinement masses {m_110:.3f} and {M_T} electron masses")
print(f"(110) walls: undoped lowest spacing {bare_110*meV:.2f} meV, "
      f"change on doping {change_110*meV:+.3f} meV")
print(f"finite barrier: undoped spacing {soft_bare*meV:.3f} meV")
print(f"finite barrier: doping reduction {soft_reduction*meV:.3f} meV")
print(f"finite barrier, doped: light level 1 above heavy level 2 by "
      f"{soft_margin*meV:.2f} meV")
print(f"image energy, first-order change of spacing: {image_change*meV:+.2f} meV")
print(f"acceptor sheet density N W: {N*W/CM2:.1e} cm^-2")
print(f"mobile sheet density {sheet/CM2:.0e} cm^-2: first-order extra reduction "
      f"{mobile*meV:.3f} meV")
print(f"nonparabolicity {alpha} /eV: change of spacing {nonparabolic*meV:+.3f} meV")
print(f"fin narrower by {width_error} nm: change of doped spacing "
      f"{width_change*meV:+.2f} meV")
print(f"fin height {height:.0f} nm, gate length {gate:.0f} nm: "
      f"mean acceptor number {acceptors:.1f}")
print(f"acceptor-number spread of the reduction: {random_spread*meV:.2f} meV")
print(f"mobility {mobility:.0f} cm2/Vs: collision broadening "
      f"{broadening*meV:.1f} meV")
print(f"dopant field at the wall: {wall_field:.4f} MV/cm")
print(f"intrinsic density: {n_i/CM3:.0e} cm^-3; maximum depletion depth "
      f"per gate: {depletion:.1f} nm")
print("done: every assertion held")
```

Output:

```
fin width: 10.0 nm; acceptor density: 1.0e+18 cm^-3
masses: longitudinal 0.92, transverse 0.19 (electron masses)
relative permittivity: fin 11.7, oxide 3.9
oxide barrier: 3.1 eV; oxide mass: 0.5 electron masses
temperature: 300 K; thermal energy: 25.85 meV
centre-to-wall energy drop: 19.33 meV
level 1: undoped energy 4.087 meV, mean x^2 3.267 nm^2
level 1: first-order shift -2.527 meV, second-order -0.2672 meV
level 2: undoped energy 16.349 meV, mean x^2 7.067 nm^2
level 2: first-order shift -5.465 meV, second-order -0.2517 meV
undoped spacing: 12.262 meV
first-order reduction, formula: 2.938 meV
first-order reduction, Coulomb sheets: 2.938 meV
relative first-order reduction: 24.0 %
first-order spacing: 9.324 meV
diagonalized spacing: 9.367 meV
diagonalized reduction: 2.894 meV
second-order change of spacing: 0.0155 meV
width exponent from diagonalized slopes: 2.0000
width where first-order spacing vanishes: 14.29 nm
N = 1e+17 cm^-3, W = 10 nm: reduction first-order 0.294, diagonalized 0.294 meV
N = 3e+17 cm^-3, W = 10 nm: reduction first-order 0.881, diagonalized 0.879 meV
N = 1e+18 cm^-3, W = 10 nm: reduction first-order 2.938, diagonalized 2.894 meV
N = 3e+18 cm^-3, W = 10 nm: reduction first-order 8.815, diagonalized 7.810 meV
W = 6 nm, N = 1e+18 cm^-3: spacing first-order 33.003, diagonalized 33.004 meV
W = 8 nm, N = 1e+18 cm^-3: spacing first-order 17.279, diagonalized 17.286 meV
W = 12 nm, N = 1e+18 cm^-3: spacing first-order 4.284, diagonalized 4.522 meV
W = 20 nm, N = 1e+18 cm^-3: spacing first-order -8.687, diagonalized 0.002 meV
(100) walls, doped: light level 1 above heavy level 2 by 6.58 meV
(110) walls: confinement masses 0.315 and 0.19 electron masses
(110) walls: undoped lowest spacing 7.85 meV, change on doping +0.039 meV
finite barrier: undoped spacing 11.853 meV
finite barrier: doping reduction 2.989 meV
finite barrier, doped: light level 1 above heavy level 2 by 3.98 meV
image energy, first-order change of spacing: +2.08 meV
acceptor sheet density N W: 1.0e+12 cm^-2
mobile sheet density 1e+11 cm^-2: first-order extra reduction 0.427 meV
nonparabolicity 0.5 /eV: change of spacing -0.125 meV
fin narrower by 0.3 nm: change of doped spacing +0.93 meV
fin height 30 nm, gate length 20 nm: mean acceptor number 6.0
acceptor-number spread of the reduction: 1.20 meV
mobility 300 cm2/Vs: collision broadening 20.3 meV
dopant field at the wall: 0.0773 MV/cm
intrinsic density: 1e+10 cm^-3; maximum depletion depth per gate: 35.1 nm
done: every assertion held
```
